**One atom and a half-wavelength array in a single-mode waveguide**

A weakly driven two-level atom reflects with amplitude $r=-\Gamma_{1D}/(\Gamma_{1D}+\Gamma'-2i\Delta)$, and $N$ atoms with propagation phase $\pi$ between neighbours follow the same law with $\Gamma_{1D}\to N\Gamma_{1D}$, provided that each atom has its own independent loss modes and the travel delay is negligible. Here $\Gamma_{1D}$ is the decay rate into both guided directions together, $\Gamma'$ the decay rate into other modes, and $\Delta$ the probe detuning. The program scatters a pulse from one and three atoms in a model with explicit guided and loss modes, and asserts that reflection and transmission agree with the law within 0.02; the largest errors are 0.0016 and 0.0048. It also asserts the decay laws of a bright and a dark state of three atoms. Coupled-dipole equations are compared with transfer matrices at several spacings, and matrix products are used to assert the $N$-atom law, the energy balance, the linewidths and the first-order effect of a phase error. For twenty atoms with $\Gamma_{1D}/2\pi=0.5$ MHz and $\Gamma'/2\pi=5$ MHz, the resonant reflected power is 0.444, against 0.0083 for one atom. The array value assumes independent losses. If $\Gamma'$ were emission into free-space modes shared by the atoms, interference at the example's 400 nm spacing would strongly change the loss of the bright state, and the $N$-atom law would fail. The output also shows that quarter-wave spacing or a long travel delay breaks the equivalence.

## Numerical check

```python
"""
Result under test: a two-level atom in a single-mode waveguide reflects a weak
probe with amplitude r = -G/(G + Gp - 2i D), and N atoms spaced by half a guided
wavelength reflect as one atom with G replaced by N*G, if each atom has its own
independent loss modes and the travel delay is negligible.
  G  : decay rate into the guide, both directions together (Gamma1D)
  Gp : decay rate into all other modes (Gamma')
  D  : probe frequency minus atomic frequency (Delta); fields vary as exp(-i w t)
  theta : propagation phase between neighbouring atoms
Reflection phase is referred to the first atom.
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.optimize import brentq


def r_formula(G, Gp, D):
    return -G / (G + Gp - 2j * D)


# ---------- Hermitian model with explicit modes, dimensionless rates ----------
BAND, N_MODES = 40.0, 501
mode_detuning = np.linspace(-BAND, BAND, N_MODES)
mode_step = mode_detuning[1] - mode_detuning[0]


def couplings(n_atoms, G, Gp, delay):
    """Rows: atoms. Columns: right movers, left movers, one loss bath per atom."""
    matrix = np.zeros((n_atoms, (2 + n_atoms) * N_MODES), complex)
    g_guide = np.sqrt(G / 2 * mode_step / (2 * np.pi))
    g_loss = np.sqrt(Gp * mode_step / (2 * np.pi))
    for j in range(n_atoms):
        phase = j * (np.pi + mode_detuning * delay)
        matrix[j, :N_MODES] = g_guide * np.exp(1j * phase)
        matrix[j, N_MODES:2 * N_MODES] = g_guide * np.exp(-1j * phase)
        matrix[j, (2 + j) * N_MODES:(3 + j) * N_MODES] = g_loss
    return matrix


def evolve(atoms, modes, matrix, duration, dt=0.01):
    """Fourth-order Runge-Kutta solution of the Schroedinger equation."""
    energies = np.tile(mode_detuning, 2 + len(atoms))
    adjoint = matrix.conj().T.copy()

    def slope(e, a):
        return -1j * (matrix @ a), -1j * (energies * a + adjoint @ e)

    e, a = atoms.astype(complex), modes.astype(complex)
    for _ in range(int(round(duration / dt))):
        e1, a1 = slope(e, a)
        e2, a2 = slope(e + dt / 2 * e1, a + dt / 2 * a1)
        e3, a3 = slope(e + dt / 2 * e2, a + dt / 2 * a2)
        e4, a4 = slope(e + dt * e3, a + dt * a3)
        e = e + dt / 6 * (e1 + 2 * e2 + 2 * e3 + e4)
        a = a + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    return e, a


G_sim, Gp_sim, delay_sim = 0.4, 0.5, 0.001
arrival, duration = 5.0, 25.0
window = np.abs(mode_detuning) <= 2.0
pulse_errors = {}
for n_atoms in (1, 3):
    matrix = couplings(n_atoms, G_sim, Gp_sim, delay_sim)
    pulse = np.exp(-mode_detuning**2 / (2 * 1.5**2) + 1j * mode_detuning * arrival)
    start = np.zeros((2 + n_atoms) * N_MODES, complex)
    start[:N_MODES] = pulse
    _, final = evolve(np.zeros(n_atoms), start, matrix, duration)
    unwind = np.exp(1j * mode_detuning * duration) / pulse
    t_sim = (final[:N_MODES] * unwind)[window]
    r_sim = (final[N_MODES:2 * N_MODES] * unwind)[window]
    r_law = r_formula(n_atoms * G_sim, Gp_sim, mode_detuning[window])
    error = max(np.max(abs(r_sim - r_law)), np.max(abs(t_sim - 1 - r_law)))
    pulse_errors[n_atoms] = error
    # the finite mode band rescales detunings by a fraction of about
    # (total decay rate)/(pi*BAND), near 1 percent
    assert error < 0.02

# free decay of the bright state and of a dark state of three atoms
matrix = couplings(3, G_sim, Gp_sim, delay_sim)
empty = np.zeros(5 * N_MODES)
bright, _ = evolve(np.array([1, -1, 1]) / np.sqrt(3), empty, matrix, 1.0)
dark, _ = evolve(np.array([1, 1, 0]) / np.sqrt(2), empty, matrix, 1.0)
pop_bright, pop_dark = np.sum(abs(bright)**2), np.sum(abs(dark)**2)
law_bright, law_dark = np.exp(-(3 * G_sim + Gp_sim)), np.exp(-Gp_sim)
assert abs(pop_bright - law_bright) < 0.01   # same finite-band limitation
assert abs(pop_dark - law_dark) < 0.01


# ---------- transfer matrices built from the single-atom r and t ----------
def array_matrix(n_atoms, G, Gp, D, theta):
    r = r_formula(G, Gp, D)
    t = 1 + r
    atom = np.array([[t - r * r / t, r / t], [-r / t, 1 / t]])
    gap = np.diag([np.exp(1j * theta), np.exp(-1j * theta)])
    total = atom
    for _ in range(n_atoms - 1):
        total = atom @ gap @ total
    return total


def array_r_t(n_atoms, G, Gp, D, theta):
    total = array_matrix(n_atoms, G, Gp, D, theta)
    return -total[1, 0] / total[1, 1], 1 / total[1, 1]


def dipole_r(n_atoms, G, Gp, D, theta):
    """Reflection from the coupled equations of the atomic amplitudes."""
    index = np.arange(n_atoms)
    exchange = np.exp(1j * theta * abs(index[:, None] - index[None, :]))
    response = (Gp / 2 - 1j * D) * np.eye(n_atoms) + G / 2 * exchange
    drive = np.exp(1j * theta * index)
    return -G / 2 * drive @ np.linalg.solve(response, drive)


for theta in (0.7, 2.0, np.pi):
    assert abs(dipole_r(7, 0.8, 0.5, 0.3, theta)
               - array_r_t(7, 0.8, 0.5, 0.3, theta)[0]) < 1e-10

# ---------- worked example: rates divided by 2 pi, in MHz ----------
N, G, Gp = 20, 0.5, 5.0
wavelength = 800e-9
spacing = wavelength / 2
group_velocity = light_speed / 2
delay = spacing / group_velocity
D_probe = 5.0


def theta_at(D, travel_time):
    return np.pi + 2 * np.pi * D * 1e6 * travel_time


for D in (-12.0, 0.0, D_probe):
    for n_atoms in (1, 2, N):
        r, t = array_r_t(n_atoms, G, Gp, D, np.pi)
        law = r_formula(n_atoms * G, Gp, D)
        assert abs(r - law) < 1e-10
        assert abs(t * (-1)**(n_atoms - 1) - 1 - law) < 1e-10
        loss_law = 2 * n_atoms * G * Gp / ((n_atoms * G + Gp)**2 + 4 * D**2)
        assert abs(1 - abs(r)**2 - abs(t)**2 - loss_law) < 1e-10


def full_width(n_atoms):
    def reflectance(D):
        return abs(array_r_t(n_atoms, G, Gp, D, theta_at(D, delay))[0])**2
    peak = reflectance(0.0)
    return 2 * brentq(lambda D: reflectance(D) - peak / 2, 0.0, 50.0)


width_one, width_array = full_width(1), full_width(N)
assert abs(width_one - (G + Gp)) < 1e-3
assert abs(width_array - (N * G + Gp)) < 1e-3

# first-order effect of a phase error: numerical derivative against closed form
xi_probe = G / (Gp - 2j * D_probe)
K = np.array([[-1, -1], [1, 1]])
small = 1e-5
numeric = (array_matrix(N, G, Gp, D_probe, np.pi + small)
           - array_matrix(N, G, Gp, D_probe, np.pi - small)) / (2 * small)
closed = (-1)**(N - 1) * 1j * ((N - 1) * np.diag([1, -1])
                               - N * (N - 1) * xi_probe * np.eye(2)
                               - N * (N**2 - 1) / 3 * xi_probe**2 * K)
assert np.max(abs(numeric - closed)) < 1e-4

# travel delay: harmless for the example, destructive when N^2 G delay is large
scan = np.linspace(-30, 30, 241)


def worst_deviation(travel_time):
    return max(abs(array_r_t(N, G, Gp, D, theta_at(D, travel_time))[0]
                   - r_formula(N * G, Gp, D)) for D in scan)


delay_parameter = N**2 * 2 * np.pi * G * 1e6 * delay
long_delay = 3 / (N**2 * 2 * np.pi * G * 1e6)
deviation_short, deviation_long = worst_deviation(delay), worst_deviation(long_delay)
assert deviation_short < 1e-4
assert deviation_long > 0.1

r_one, t_one = array_r_t(1, G, Gp, 0.0, np.pi)
r_all, t_all = array_r_t(N, G, Gp, 0.0, np.pi)
r_quarter, _ = array_r_t(N, G, Gp, 0.0, np.pi / 2)
assert abs(r_quarter)**2 < 0.1 * abs(r_all)**2
phase_error = 2 * np.pi * 1e-9 / wavelength
r_shifted, _ = array_r_t(N, G, Gp, 0.0, np.pi + phase_error)
r_one_det, _ = array_r_t(1, G, Gp, D_probe, np.pi)
r_all_det, _ = array_r_t(N, G, Gp, D_probe, np.pi)
lifetime_ns = 1e9 / (2 * np.pi * (N * G + Gp) * 1e6)

print("EXPLICIT-MODE MODEL (dimensionless rates)")
print(f"Gamma1D = {G_sim}, Gamma' = {Gp_sim}, modes per bath = {N_MODES}")
print(f"largest error of r and t, 1 atom: {pulse_errors[1]:.4f}")
print(f"largest error of r and t, 3 atoms: {pulse_errors[3]:.4f}")
print(f"bright population at time 1: model {pop_bright:.4f}, law {law_bright:.4f}")
print(f"dark population at time 1: model {pop_dark:.4f}, law {law_dark:.4f}")
print("WORKED EXAMPLE")
print(f"number of atoms N = {N}")
print(f"Gamma1D/2pi = {G:.1f} MHz, Gamma'/2pi = {Gp:.1f} MHz")
print(f"N Gamma1D/2pi = {N * G:.1f} MHz")
print(f"guided wavelength = {wavelength * 1e9:.0f} nm, spacing = {spacing * 1e9:.0f} nm")
print(f"group velocity = {group_velocity:.4e} m/s")
print(f"xi on resonance: one atom {G / Gp:.3f}, array {N * G / Gp:.3f}")
print(f"one atom, resonance: r = {r_one.real:.4f}, t = {t_one.real:.4f}")
print(f"one atom: R = {abs(r_one)**2:.5f}, T = {abs(t_one)**2:.5f}")
print(f"one atom: loss = {1 - abs(r_one)**2 - abs(t_one)**2:.5f}")
print(f"array, resonance: r = {r_all.real:.4f}")
print(f"array: t relative to empty guide = {(t_all * (-1)**(N - 1)).real:.4f}")
print(f"array: R = {abs(r_all)**2:.4f}, T = {abs(t_all)**2:.4f}")
print(f"array: loss = {1 - abs(r_all)**2 - abs(t_all)**2:.4f}")
print(f"ratio of reflectances array/one = {abs(r_all)**2 / abs(r_one)**2:.2f}")
print(f"full width at half maximum, one atom = {width_one:.3f} MHz")
print(f"full width at half maximum, array = {width_array:.3f} MHz")
print(f"bright-state lifetime = {lifetime_ns:.2f} ns")
print(f"probe detuning Delta/2pi = {D_probe:.1f} MHz")
print(f"detuned: r one atom = {r_one_det:.4f}, R = {abs(r_one_det)**2:.5f}")
print(f"detuned: r array = {r_all_det:.4f}, R = {abs(r_all_det)**2:.4f}")
print("LIMITS OF THE EQUIVALENCE")
print(f"quarter-wave spacing, resonance: R = {abs(r_quarter)**2:.5f}")
print(f"1 nm spacing error: phi = {phase_error:.5f} rad")
print(f"1 nm error: N^2 xi phi on resonance = {N**2 * G / Gp * phase_error:.3f}")
print(f"1 nm error: r = {r_shifted:.4f}, R = {abs(r_shifted)**2:.4f}")
print(f"travel delay between neighbours = {delay * 1e15:.3f} fs")
print(f"N^2 Gamma1D tau = {delay_parameter:.2e}")
print(f"largest |change of r|, detuning within 30 MHz = {deviation_short:.1e}")
print(f"long delay tau = {long_delay * 1e9:.3f} ns (N^2 Gamma1D tau = 3)")
print(f"long delay: largest |change of r| = {deviation_long:.3f}")
print("all assertions hold")
```

Running it gives:

```
EXPLICIT-MODE MODEL (dimensionless rates)
Gamma1D = 0.4, Gamma' = 0.5, modes per bath = 501
largest error of r and t, 1 atom: 0.0016
largest error of r and t, 3 atoms: 0.0048
bright population at time 1: model 0.1836, law 0.1827
dark population at time 1: model 0.6103, law 0.6065
WORKED EXAMPLE
number of atoms N = 20
Gamma1D/2pi = 0.5 MHz, Gamma'/2pi = 5.0 MHz
N Gamma1D/2pi = 10.0 MHz
guided wavelength = 800 nm, spacing = 400 nm
group velocity = 1.4990e+08 m/s
xi on resonance: one atom 0.100, array 2.000
one atom, resonance: r = -0.0909, t = 0.9091
one atom: R = 0.00826, T = 0.82645
one atom: loss = 0.16529
array, resonance: r = -0.6667
array: t relative to empty guide = 0.3333
array: R = 0.4444, T = 0.1111
array: loss = 0.4444
ratio of reflectances array/one = 53.78
full width at half maximum, one atom = 5.500 MHz
full width at half maximum, array = 15.000 MHz
bright-state lifetime = 10.61 ns
probe detuning Delta/2pi = 5.0 MHz
detuned: r one atom = -0.0211-0.0384j, R = 0.00192
detuned: r array = -0.4615-0.3077j, R = 0.3077
LIMITS OF THE EQUIVALENCE
quarter-wave spacing, resonance: R = 0.00240
1 nm spacing error: phi = 0.00785 rad
1 nm error: N^2 xi phi on resonance = 0.314
1 nm error: r = -0.6574-0.0752j, R = 0.4378
travel delay between neighbours = 2.669 fs
N^2 Gamma1D tau = 3.35e-06
largest |change of r|, detuning within 30 MHz = 1.5e-06
long delay tau = 2.387 ns (N^2 Gamma1D tau = 3)
long delay: largest |change of r| = 0.613
all assertions hold
```
